# Chlorine Capture and the Two-Thirds Gallium Yield Limit in Oxide Growth: a program that tests the result

```python
"""Gallium yield when GaCl and O2 form solid Ga2O3.

Result under test: if chlorine leaves only as GaCl3 or unreacted GaCl,
the deposited fraction of supplied gallium is at most 2/3.

Symbols, all per mole of supplied gallium:
  f = gallium deposited as oxide       u = unreacted GaCl
  r = O2 supplied                      s = chlorine supplied
  c = chlorine leaving without gallium
Linear programs use element balances only. The equilibrium estimate uses
rough thermochemical inputs, an ideal dilute gas and a 1 bar standard state.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq, linprog, minimize
from pyscf.data import elements

# Atom counts in the order Ga, Cl, O, H.
ATOMS = {
    "GaCl": (1, 1, 0, 0), "GaCl2": (1, 2, 0, 0),
    "GaCl3": (1, 3, 0, 0), "Ga2Cl6": (2, 6, 0, 0),
    "O2": (0, 0, 2, 0), "Ga2O3": (2, 0, 3, 0),
    "Cl2": (0, 2, 0, 0), "HCl": (0, 1, 0, 1),
    "H2O": (0, 0, 1, 2), "Ga": (1, 0, 0, 0),
}
BASIC = ["GaCl", "GaCl3", "O2", "Ga2O3"]


def largest_yield(products, feed, fixed=None):
    """Maximize deposited gallium subject to conservation of every element."""
    fixed = fixed or {}
    matrix = np.array([ATOMS[name] for name in products], dtype=float).T
    objective = [-2.0 if name == "Ga2O3" else 0.0 for name in products]
    bounds = [(fixed[name], fixed[name]) if name in fixed else (0, None)
              for name in products]
    answer = linprog(objective, A_eq=matrix, b_eq=feed,
                     bounds=bounds, method="highs")
    assert answer.success, answer.message
    return -answer.fun


def balanced_reaction(names):
    """Return the unique reaction, scaled to consume three GaCl."""
    matrix = sp.Matrix([ATOMS[name] for name in names]).T
    space = matrix.nullspace()
    assert len(space) == 1
    vector = space[0]
    return list(vector * (-3 / vector[names.index("GaCl")]))


# Exact stoichiometry, with and without oxygen.
oxide_reaction = balanced_reaction(["GaCl", "O2", "Ga2O3", "GaCl3"])
metal_reaction = balanced_reaction(["GaCl", "Ga", "GaCl3"])
assert oxide_reaction == [-3, -sp.Rational(3, 2), 1, 1]
assert metal_reaction == [-3, 2, 1]

# The bound and its oxygen limit, including mixed chloride feeds.
for r in (0.1, 0.3, 0.5, 0.8, 10.0):
    for s in (1.0, 1.1, 1.5):
        direct = largest_yield(BASIC, [1, s, 2 * r, 0])
        assert abs(direct - min(1 - s / 3, 4 * r / 3)) < 1e-8
yield_limit = largest_yield(BASIC, [1, 1, 20, 0])

# Unreacted chloride and chlorine escape, separately and together.
for u, c in ((0.0, 0.3), (0.2, 0.0), (0.2, 0.3), (0.0, 1.0)):
    direct = largest_yield(BASIC + ["Cl2"], [1, 1, 20, 0],
                           {"GaCl": u, "Cl2": c / 2})
    assert abs(direct - (2 + c - 2 * u) / 3) < 1e-8
for s, c in ((1.1, 0.2), (1.5, 0.4)):
    direct = largest_yield(BASIC + ["Cl2"], [1, s, 20, 0],
                           {"GaCl": 0, "Cl2": c / 2})
    assert abs(direct - (1 - (s - c) / 3)) < 1e-8

# Other gallium chlorides do not raise the maximum.
other_limit = largest_yield(BASIC + ["GaCl2", "Ga2Cl6"], [1, 1, 20, 0])
assert abs(other_limit - 2 / 3) < 1e-8
# Free chlorine or the hydrogen from an HCl source can remove the limit.
cl2_limit = largest_yield(BASIC + ["Cl2"], [1, 1, 20, 0])
hcl_limit = largest_yield(BASIC + ["HCl", "H2O"], [1, 1, 20, 1])
assert abs(cl2_limit - 1) < 1e-8
assert abs(hcl_limit - 1) < 1e-8

# Rough example inputs.
temperature = 1300.0                 # K
total_pressure = 1.0                 # bar
gacl_pressure = 1.0e-3               # bar at inlet, before reaction
oxygen_ratio = 10.0
gacl_flow = 10.0                     # standard cm3/min, 273.15 K and 1 atm
wafer_diameter = 5.0                 # cm
oxide_density = 5.9                  # g/cm3, rough
wafer_capture = 0.10                 # rough share of all solid oxide
water_fraction = 10e-6               # volume fraction of total gas
feed_gacl3 = 0.05                    # share of supplied gallium

# Rough reaction data, kJ/mol and kJ/(mol K).
H_OXIDATION, S_OXIDATION = -1300.0, -0.62
H_RELEASE, S_RELEASE = -210.0, -0.20
H_ATOMS, S_ATOMS = 250.0, 0.12
g_oxidation = H_OXIDATION - temperature * S_OXIDATION
g_release = H_RELEASE - temperature * S_RELEASE
g_atoms = H_ATOMS - temperature * S_ATOMS


def equilibrium_constant(free_energy):
    return np.exp(-1000 * free_energy / (constants.R * temperature))


def equilibrium(ratio, release_shift=0.0):
    """Mass-action solution with solid oxide present; pressures in bar."""
    k_ox = equilibrium_constant(g_oxidation)
    k_rel = equilibrium_constant(g_release + release_shift)
    k_atom = equilibrium_constant(g_atoms)
    p0, initial_o2 = gacl_pressure, ratio * gacl_pressure

    def composition(o2):
        def gases(log_cl2):
            cl2 = np.exp(log_cl2)
            gacl3 = np.sqrt(cl2**3 / (k_rel * o2**1.5))
            gacl = (gacl3 / (k_ox * o2**1.5))**(1 / 3)
            cl = np.sqrt(k_atom * cl2)
            return gacl, gacl3, cl2, cl

        def chlorine_error(log_cl2):
            gacl, gacl3, cl2, cl = gases(log_cl2)
            return (gacl + 3 * gacl3 + 2 * cl2 + cl) / p0 - 1

        root = brentq(chlorine_error, np.log(1e-40), np.log(p0))
        return gases(root)

    def oxygen_error(log_o2):
        o2 = np.exp(log_o2)
        gases = composition(o2)
        deposited = 1 - (gases[0] + gases[1]) / p0
        return (o2 - initial_o2) / p0 + 0.75 * deposited

    o2 = np.exp(brentq(oxygen_error, np.log(1e-20), np.log(initial_o2)))
    gacl, gacl3, cl2, cl = composition(o2)
    return {"yield": 1 - (gacl + gacl3) / p0, "GaCl": gacl / p0,
            "GaCl3": 3 * gacl3 / p0, "Cl2": 2 * cl2 / p0, "Cl": cl / p0}


central = equilibrium(oxygen_ratio)
easy_release = equilibrium(oxygen_ratio, -30.0)
hard_release = equilibrium(oxygen_ratio, 30.0)
lean = equilibrium(0.5)
equal = equilibrium(1.0)
suppressed = equilibrium(oxygen_ratio, 500.0)


def scaled_free_energy(variables):
    """Free energy divided by RT and inlet GaCl, neglecting residual GaCl."""
    cl2, cl = variables
    gacl3 = (1 - 2 * cl2 - cl) / 3
    oxide = (1 - gacl3) / 2
    o2 = oxygen_ratio - 1.5 * oxide
    if min(cl2, cl, gacl3, o2) <= 0:
        return 1e6
    amounts = np.array([gacl3, o2, cl2, cl])
    energy = np.sum(amounts * (np.log(amounts * gacl_pressure) - 1))
    rt = constants.R * temperature / 1000
    return energy + oxide * g_release / rt + cl * g_atoms / (2 * rt)


minimum = minimize(scaled_free_energy, [0.08, 0.1], method="Nelder-Mead",
                   options={"xatol": 1e-9, "fatol": 1e-13, "maxiter": 4000})
assert minimum.success
minimum_yield = 1 - (1 - 2 * minimum.x[0] - minimum.x[1]) / 3
# The minimization omits residual GaCl, which is about 1e-4 of the feed.
assert central["GaCl"] < 5e-4
assert abs(minimum_yield - central["yield"]) < 1e-3
assert abs(suppressed["yield"] - 2 / 3) < 1e-3
assert lean["yield"] < equal["yield"] < central["yield"]

# Material flow and film growth.
molar_volume = constants.R * 273.15 / constants.atm * 1e6  # cm3/mol
gallium_feed = gacl_flow / molar_volume * 60              # mol/h
gallium_deposit = yield_limit * gallium_feed
gallium_lost = gallium_feed - gallium_deposit
mass_ga, mass_o = elements.MASSES[31], elements.MASSES[8]
oxide_molar_mass = 2 * mass_ga + 3 * mass_o
oxide_mass = gallium_deposit / 2 * oxide_molar_mass
wafer_area = np.pi * wafer_diameter**2 / 4
growth_rate = oxide_mass / oxide_density / wafer_area * 1e4  # micrometre/h
# Independent atom count using the gas number density at standard conditions.
loschmidt = constants.physical_constants[
    "Loschmidt constant (273.15 K, 101.325 kPa)"][0]
atoms_per_hour = gacl_flow * 1e-6 * loschmidt * 60 * 2 / 3
formula_mass_kg = oxide_molar_mass * constants.atomic_mass
ga_density = 2 * oxide_density * 1000 / formula_mass_kg
atom_rate = atoms_per_hour / (ga_density * wafer_area * 1e-4) * 1e6
assert abs(atom_rate / growth_rate - 1) < 1e-6

# Effects of wet gas and incomplete source conversion.
water = water_fraction * total_pressure / gacl_pressure
wet_yield = largest_yield(BASIC + ["HCl", "H2O"],
                          [1, 1, 2 * oxygen_ratio + water, 2 * water])
assert abs(wet_yield - (2 + 2 * water) / 3) < 1e-8
chlorine_feed = 1 + 2 * feed_gacl3
mixed_yield = largest_yield(BASIC, [1, chlorine_feed, 2 * oxygen_ratio, 0])
assert abs(mixed_yield - (1 - chlorine_feed / 3)) < 1e-8


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Reaction coefficients GaCl, O2, Ga2O3, GaCl3:", oxide_reaction)
print("Reaction coefficients GaCl, Ga, GaCl3:", metal_reaction)
show("Maximum yield, chlorine captured", 100 * yield_limit, "%")
show("Maximum with GaCl2 and Ga2Cl6 allowed", 100 * other_limit, "%")
show("Maximum with Cl2 release allowed", 100 * cl2_limit, "%")
show("Maximum with HCl-source hydrogen", 100 * hcl_limit, "%")
show("Temperature", temperature, "K")
show("Total pressure", total_pressure, "bar")
show("Inlet GaCl pressure", gacl_pressure, "bar")
show("Inlet O2/GaCl ratio", oxygen_ratio)
show("GaCl flow", gacl_flow, "sccm")
show("O2 flow", gacl_flow * oxygen_ratio, "sccm")
show("Total gas flow", gacl_flow * total_pressure / gacl_pressure, "sccm", 5)
show("Standard molar volume", molar_volume, "cm3/mol", 6)
show("Gallium supplied", 1000 * gallium_feed, "mmol/h")
show("Gallium deposited at limit", 1000 * gallium_deposit, "mmol/h")
show("Gallium leaving in GaCl3", 1000 * gallium_lost, "mmol/h")
show("Ga2O3 molar mass", oxide_molar_mass, "g/mol", 6)
show("Oxide mass at limit", oxide_mass, "g/h")
show("Gallium mass lost", gallium_lost * mass_ga, "g/h")
show("Rough oxide density", oxide_density, "g/cm3")
show("Wafer diameter", wafer_diameter * 10, "mm")
show("Wafer area", wafer_area, "cm2")
show("Growth rate, all oxide on wafer", growth_rate, "micrometre/h")
show("Rough wafer capture", 100 * wafer_capture, "%")
show("Growth rate with that capture", growth_rate * wafer_capture, "micrometre/h")
show("Rough GaCl oxidation enthalpy", H_OXIDATION, "kJ/mol")
show("Rough GaCl oxidation entropy", S_OXIDATION, "kJ/(mol K)")
show("GaCl oxidation free energy", g_oxidation, "kJ/mol")
show("Rough Cl2 release enthalpy", H_RELEASE, "kJ/mol")
show("Rough Cl2 release entropy", S_RELEASE, "kJ/(mol K)")
show("Cl2 release free energy", g_release, "kJ/mol")
show("Rough Cl2 dissociation enthalpy", H_ATOMS, "kJ/mol")
show("Rough Cl2 dissociation entropy", S_ATOMS, "kJ/(mol K)")
show("Cl2 dissociation free energy", g_atoms, "kJ/mol")
show("Equilibrium yield, central estimate", 100 * central["yield"], "%", 3)
show("Equilibrium yield, release energy -30 kJ/mol", 100 * easy_release["yield"], "%", 3)
show("Equilibrium yield, release energy +30 kJ/mol", 100 * hard_release["yield"], "%", 3)
show("Yield from free-energy minimization", 100 * minimum_yield, "%", 3)
for species in ("GaCl3", "Cl2", "Cl", "GaCl"):
    show(f"Equilibrium chlorine share in {species}", 100 * central[species], "%", 3)
show("Equilibrium yield at O2/GaCl = 0.5", 100 * lean["yield"], "%", 3)
show("Equilibrium yield at O2/GaCl = 1", 100 * equal["yield"], "%", 3)
show("Yield with Cl2 release suppressed", 100 * suppressed["yield"], "%")
show("Water in gas", water_fraction * 1e6, "ppm")
show("Maximum yield with this water", 100 * wet_yield, "%")
show("Supplied gallium already in GaCl3", 100 * feed_gacl3, "%")
show("Maximum yield with this mixed feed", 100 * mixed_yield, "%")
print("checks complete")
```

Running it gives:

```
Reaction coefficients GaCl, O2, Ga2O3, GaCl3: [-3, -3/2, 1, 1]
Reaction coefficients GaCl, Ga, GaCl3: [-3, 2, 1]
Maximum yield, chlorine captured: 66.67 %
Maximum with GaCl2 and Ga2Cl6 allowed: 66.67 %
Maximum with Cl2 release allowed: 100 %
Maximum with HCl-source hydrogen: 100 %
Temperature: 1300 K
Total pressure: 1 bar
Inlet GaCl pressure: 0.001 bar
Inlet O2/GaCl ratio: 10
GaCl flow: 10 sccm
O2 flow: 100 sccm
Total gas flow: 10000 sccm
Standard molar volume: 22414 cm3/mol
Gallium supplied: 26.77 mmol/h
Gallium deposited at limit: 17.85 mmol/h
Gallium leaving in GaCl3: 8.923 mmol/h
Ga2O3 molar mass: 187.443 g/mol
Oxide mass at limit: 1.673 g/h
Gallium mass lost: 0.6221 g/h
Rough oxide density: 5.9 g/cm3
Wafer diameter: 50 mm
Wafer area: 19.63 cm2
Growth rate, all oxide on wafer: 144.4 micrometre/h
Rough wafer capture: 10 %
Growth rate with that capture: 14.44 micrometre/h
Rough GaCl oxidation enthalpy: -1300 kJ/mol
Rough GaCl oxidation entropy: -0.62 kJ/(mol K)
GaCl oxidation free energy: -494 kJ/mol
Rough Cl2 release enthalpy: -210 kJ/mol
Rough Cl2 release entropy: -0.2 kJ/(mol K)
Cl2 release free energy: 50 kJ/mol
Rough Cl2 dissociation enthalpy: 250 kJ/mol
Rough Cl2 dissociation entropy: 0.12 kJ/(mol K)
Cl2 dissociation free energy: 94 kJ/mol
Equilibrium yield, central estimate: 75.9 %
Equilibrium yield, release energy -30 kJ/mol: 82.9 %
Equilibrium yield, release energy +30 kJ/mol: 71.6 %
Yield from free-energy minimization: 75.9 %
Equilibrium chlorine share in GaCl3: 72.3 %
Equilibrium chlorine share in Cl2: 16.1 %
Equilibrium chlorine share in Cl: 11.6 %
Equilibrium chlorine share in GaCl: 0.0155 %
Equilibrium yield at O2/GaCl = 0.5: 66.4 %
Equilibrium yield at O2/GaCl = 1: 70 %
Yield with Cl2 release suppressed: 66.66 %
Water in gas: 10 ppm
Maximum yield with this water: 67.33 %
Supplied gallium already in GaCl3: 5 %
Maximum yield with this mixed feed: 63.33 %
checks complete
```
